**Diffuse scattering from faulted disilicide stacks by a six-state transfer matrix**

The program computes the mean X-ray intensity per layer for MSi₂ stacks in which a shift repeats with probability \(\alpha\), or otherwise reverses its sense of rotation with probability \(\tau\). It asserts agreement with an atom-by-atom enumeration of all five-layer histories and with a Monte Carlo ensemble of 180-layer stacks. Explicit two-, three- and four-layer sequences test the ordered limits, and a cell generated by the screw axis confirms the C40 weights 1/9, 4/9 and 4/9. Further assertions cover a rational form of the infinite-stack profile, the weak-fault shifts and widths, and the atomic form-factor integrals. For a rough 39 nm MoSi₂ film with \(\alpha=0.03\) and \(\tau=0.05\), the first strong peak moves to \(l=1.0045\), where \(l=q_zc/2\pi\), and has a width of 0.047. A fit to simulated data recovers both probabilities within 5%, but each misses its input by about 3.8 quoted standard errors, just inside the asserted limit of four. The output also shows that a mosaic tilt of 0.5° would smear the profile by about half the film's peak width.

## Check in Python

```python
"""Diffuse X-ray scattering from randomly faulted MSi2 layer stacks.

Result under test: the mean intensity per layer of an N-layer stack is
  I/|F|^2 = 1 + (2/N) Re pi A [N(1-A) - (1-A^N)] (1-A)^(-2) 1,
with A = exp(i qz d) V D.  V is the 6-state transition matrix for (shift, sense),
with its repeat entries multiplied by exp(i qz delta),
D holds the in-plane phase of each shift, pi is the uniform row vector.
alpha: probability that a shift repeats (C11b-type fault)
tau:   probability that the sense of rotation reverses, if no repeat occurs
d = c/3: layer spacing; ratio = delta/d: relative extra spacing at a repeat
l = qz c/(2 pi): coordinate along a reciprocal-lattice row (h,k)
F: scattering factor of one layer, in electrons
"""
import itertools
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq, least_squares, minimize_scalar
from scipy.special import gamma

BOHR_NM = physical_constants["Bohr radius"][0] * 1e9
SHIFTS = np.array([[0.5, 0.0], [0.5, 0.5], [0.0, 0.5]])
EFFECTIVE_N = {1: 1.0, 2: 2.0, 3: 3.0, 4: 3.7, 5: 4.0}
MO_SHELLS = [(1, "sp", 2), (2, "sp", 8), (3, "sp", 8), (3, "d", 10),
             (4, "sp", 8), (4, "d", 5), (5, "sp", 1)]
SI_SHELLS = [(1, "sp", 2), (2, "sp", 8), (3, "sp", 4)]


# ---------- atomic form factors from Slater's rules ----------
def slater_exponents(shells):
    charge = sum(count for _, _, count in shells)
    result = []
    for i, (n, kind, count) in enumerate(shells):
        shield = (0.30 if n == 1 else 0.35) * (count - 1)
        for n_inner, _, count_inner in shells[:i]:
            weight = 0.85 if (kind == "sp" and n_inner == n - 1) else 1.0
            shield += weight * count_inner
        n_eff = EFFECTIVE_N[n]
        result.append((count, n_eff, (charge - shield) / n_eff))
    return result


def form_factor(shells, q_nm):
    q = q_nm * BOHR_NM
    total = 0.0
    for count, n, zeta in slater_exponents(shells):
        norm = (2 * zeta) ** (2 * n + 1) / gamma(2 * n + 1)
        total += (count * norm * gamma(2 * n) * np.sin(2 * n * np.arctan(q / (2 * zeta)))
                  / (q * (4 * zeta**2 + q**2) ** n))
    return total


def form_factor_quadrature(shells, q_nm):
    q = q_nm * BOHR_NM
    total = 0.0
    for count, n, zeta in slater_exponents(shells):
        norm = (2 * zeta) ** (2 * n + 1) / gamma(2 * n + 1)
        value = quad(lambda r: r ** (2 * n) * np.exp(-2 * zeta * r) * np.sinc(q * r / np.pi),
                     0, 40 / zeta, limit=400)[0]
        total += count * norm * value
    return total


# ---------- transfer-matrix intensities, in units of |F|^2 per layer ----------
def transfer_matrices(l, alpha, tau, ratio=0.0, row=(1, 1)):
    l = np.atleast_1d(np.asarray(l, dtype=float))
    rotate = np.zeros((6, 6))
    for sense in (0, 1):
        sign = 1 - 2 * sense
        for s in range(3):
            start = 3 * sense + s
            rotate[start, 3 * sense + (s + sign) % 3] += (1 - alpha) * (1 - tau)
            rotate[start, 3 * (1 - sense) + (s - sign) % 3] += (1 - alpha) * tau
    phase = np.round(np.cos(2 * np.pi * (SHIFTS @ np.array(row))))
    theta = 2 * np.pi * l / 3
    repeat = alpha * np.exp(1j * theta * ratio)[:, None, None] * np.eye(6)
    weighted = (rotate + repeat) * np.tile(phase, 2)[None, None, :]
    return np.exp(1j * theta)[:, None, None] * weighted


def infinite_profile(l, alpha, tau, ratio=0.0):
    A = transfer_matrices(l, alpha, tau, ratio)
    ones = np.ones((len(A), 6, 1), dtype=complex)
    x = np.linalg.solve(np.eye(6) - A, ones)
    return 1 + 2 * np.real((A @ x).mean(axis=(1, 2)))


def finite_profile(l, alpha, tau, layers, ratio=0.0):
    A = transfer_matrices(l, alpha, tau, ratio)
    ones = np.ones((len(A), 6, 1), dtype=complex)
    x1 = np.linalg.solve(np.eye(6) - A, ones)
    x2 = np.linalg.solve(np.eye(6) - A, x1)
    y = layers * x1 - x2 + np.linalg.matrix_power(A, layers) @ x2
    return 1 + 2 / layers * np.real((A @ y).mean(axis=(1, 2)))


def summed_profile(l, alpha, tau, layers):
    """Same finite stack by explicit summation; also valid at Bragg points."""
    A = transfer_matrices(l, alpha, tau)
    v = np.ones((len(A), 6, 1), dtype=complex)
    total = np.ones(len(A))
    for m in range(1, layers):
        v = A @ v
        total += 2 * (1 - m / layers) * np.real(v.mean(axis=(1, 2)))
    return total


def rational_profile(l, alpha, tau):
    z = np.exp(2j * np.pi * np.asarray(l) / 3)
    b = 1 - alpha
    t = b * tau
    s = b - t
    top = (-1 + (2 * alpha - b - t) * z
           + 3 * (alpha**2 + b**2 - alpha * b + alpha * t - 2 * b * t) * z**2)
    bottom = (1 - alpha**2 * z**2 + b * t * z**2) * (1 + (alpha + t) * z) - b * s**2 * z**3
    return 1 + 2 * np.real(z * top / (3 * bottom))


def peak_and_width(profile, centre, half):
    grid = np.linspace(centre - half, centre + half, 4001)
    top = grid[np.argmax(profile(grid))]
    step = grid[1] - grid[0]
    best = minimize_scalar(lambda t: -profile(np.array([top + t]))[0],
                           bounds=(-step, step), method="bounded",
                           options={"xatol": 1e-12})
    top = top + best.x
    height = -best.fun

    def above(x):
        return profile(np.array([x]))[0] - height / 2
    left = brentq(above, top - 0.9 * half, top, xtol=1e-13)
    right = brentq(above, top, top + 0.9 * half, xtol=1e-13)
    return top, right - left, height


# ---------- independent real-space constructions ----------
def enumerated_intensity(row, l, alpha, tau, layers, ratio, f_metal, f_si):
    """Exact mean over every possible short stack, summing over atoms."""
    atoms = [(0.0, 0.0, f_metal), (1 / 3, 2 / 3, f_si), (2 / 3, 1 / 3, f_si)]
    mean = 0.0
    for s0, sign0 in itertools.product(range(3), (1, -1)):
        for events in itertools.product("RCF", repeat=layers - 1):
            s, sign, weight = s0, sign0, 1 / 6
            place, height, amplitude = np.zeros(2), 0.0, 0j
            for n in range(layers):
                if n > 0:
                    event = events[n - 1]
                    if event == "R":
                        weight *= alpha
                        height += 1 + ratio
                    else:
                        if event == "F":
                            sign = -sign
                        weight *= (1 - alpha) * (tau if event == "F" else 1 - tau)
                        s = (s + sign) % 3
                        height += 1
                    place = place + SHIFTS[s]
                for u, v, f in atoms:
                    angle = row[0] * (place[0] + u) + row[1] * (place[1] + v) + l * height / 3
                    amplitude += f * np.exp(2j * np.pi * angle)
            mean += weight * abs(amplitude) ** 2 / layers
    return mean


def c40_cell_intensity(h, k, l, x, f_metal, f_si):
    """Nine atoms of the C40 cell generated by the 6_2 screw axis."""
    amplitude = 0j
    for start, copies, f in (((0.5, 0.0, 0.5), 3, f_metal), ((x, 2 * x, 0.5), 6, f_si)):
        u, v, w = start
        for _ in range(copies):
            amplitude += f * np.exp(2j * np.pi * (h * u + k * v + l * w))
            u, v, w = u - v, u, w + 1 / 3
    return abs(amplitude) ** 2


def simulated_stacks(l_values, alpha, tau, layers, ratio, stacks, rng):
    s = rng.integers(0, 3, stacks)
    sign = rng.choice([-1, 1], stacks)
    place = np.zeros((stacks, 2))
    height = np.zeros(stacks)
    phases, heights = np.ones((stacks, layers)), np.zeros((stacks, layers))
    for n in range(1, layers):
        repeat = rng.random(stacks) < alpha
        flip = (~repeat) & (rng.random(stacks) < tau)
        sign = np.where(flip, -sign, sign)
        s = np.where(repeat, s, (s + sign) % 3)
        place += SHIFTS[s]
        height += 1 + ratio * repeat
        phases[:, n] = np.cos(2 * np.pi * place.sum(axis=1))
        heights[:, n] = height
    mean, error = [], []
    for l in l_values:
        amplitude = (phases * np.exp(2j * np.pi * l * heights / 3)).sum(axis=1)
        intensity = np.abs(amplitude) ** 2 / layers
        mean.append(intensity.mean())
        error.append(intensity.std(ddof=1) / np.sqrt(stacks))
    return np.array(mean), np.array(error)


# ---------- example inputs: rough values for a hexagonal MoSi2 film ----------
a_nm, c_nm, repeat_spacing_nm = 0.46, 0.654, 0.226
alpha, tau, layers = 0.03, 0.05, 180
wavelength_nm = 0.154
d_nm = c_nm / 3
ratio = repeat_spacing_nm / d_nm - 1
q_par = 4 * np.pi / a_nm


def q_total(l):
    return np.hypot(q_par, 2 * np.pi * l / c_nm)


def layer_factor(l):
    return form_factor(MO_SHELLS, q_total(l)) + 2 * form_factor(SI_SHELLS, q_total(l))


f_mo, f_si = form_factor(MO_SHELLS, q_total(1)), form_factor(SI_SHELLS, q_total(1))
F = layer_factor(1)

# form factors: closed form against quadrature, and electron count at small q
for shells, electrons in ((MO_SHELLS, 42), (SI_SHELLS, 14)):
    assert abs(form_factor(shells, 29.0) - form_factor_quadrature(shells, 29.0)) < 1e-5
    assert abs(form_factor(shells, 1e-3) - electrons) < 1e-4

# every short stack, from atoms, against the transfer matrix
enumeration_error = 0.0
for l in (0.37, 1.0, 1.9):
    direct = enumerated_intensity((1, 1), l, 0.23, 0.37, 5, 0.05, f_mo, f_si)
    matrix = F**2 * finite_profile(l, 0.23, 0.37, 5, 0.05)[0]
    enumeration_error = max(enumeration_error, abs(direct / matrix - 1))
assert enumeration_error < 1e-10
mirror = enumerated_intensity((1, 1), -0.37, 0.23, 0.37, 5, 0.05, f_mo, f_si)
assert abs(mirror / (F**2 * finite_profile(0.37, 0.23, 0.37, 5, 0.05)[0]) - 1) < 1e-10
# an even row gives the plain interference function whatever the shift faults
even = enumerated_intensity((2, 0), 0.37, 0.23, 0.37, 5, 0.0, f_mo, f_si)
slit = (np.sin(5 * np.pi * 0.37 / 3) / np.sin(np.pi * 0.37 / 3)) ** 2 / 5
assert abs(even / ((f_mo - f_si) ** 2 * slit) - 1) < 1e-10

# rational three-state form against the six-state matrix
l_test = np.linspace(0.05, 2.95, 59)
for p, r in ((0.03, 0.05), (0.4, 0.2), (0.1, 0.8)):
    assert np.allclose(rational_profile(l_test, p, r), infinite_profile(l_test, p, r), atol=1e-10)

# ordered stacks written out by letters; mean over the three affected row classes
letters = {"A": (0, 0), "B": (0.5, 0), "C": (0, 0.5), "D": (0.5, 0.5)}
l_order = np.array([0.0, 0.21, 0.75, 1.0, 1.5, 2.0, 2.6])
for word, p, r in (("AB", 1.0, 0.0), ("ABC", 0.0, 0.0), ("ABCD", 0.0, 1.0)):
    places = np.array([letters[word[n % len(word)]] for n in range(24)])
    direct = np.zeros(len(l_order))
    for row in ((1, 0), (0, 1), (1, 1)):
        angle = places @ np.array(row) + np.outer(l_order, np.arange(24)) / 3
        direct += np.abs(np.exp(2j * np.pi * angle).sum(axis=1)) ** 2 / 24 / 3
    assert np.allclose(direct, summed_profile(l_order, p, r, 24), atol=1e-9)

# C40 Bragg weights: crystallographic cell, ordered stack, and weak-fault areas
cell_weights = np.array([c40_cell_intensity(1, 1, l, 1 / 6, f_mo, f_si) / (9 * F**2)
                         for l in range(3)])
stack_weights = summed_profile(np.arange(3), 0.0, 0.0, 60) / 60
assert np.allclose(cell_weights, [1 / 9, 4 / 9, 4 / 9], atol=1e-12)
assert np.allclose(cell_weights, stack_weights, atol=1e-11)
grid = -0.5 + np.arange(30000) * 1e-4
weak_areas = infinite_profile(grid, 1e-3, 1e-3).reshape(3, 10000).sum(axis=1) / 30000
assert abs(weak_areas.sum() - 1) < 1e-6
assert np.allclose(weak_areas, cell_weights, atol=5e-3)

# weak-fault laws against maxima and half-height points of the computed profile
small = 1e-4
measured = {}
for l0 in (1, 2, 4):
    top, width, _ = peak_and_width(lambda x: infinite_profile(x, small, small, ratio), l0, 0.003)
    angle = 2 * np.pi * l0 / 3 * (1 + ratio)
    shift_law = small / (2 * np.pi) * np.sin(angle)
    width_law = 3 / np.pi * (small * (1 + np.cos(angle) / 3) + small / 3)
    assert abs((top - l0) / shift_law - 1) < 0.01
    assert abs(width / width_law - 1) < 0.01
    measured[l0] = top
_, width0, _ = peak_and_width(lambda x: infinite_profile(x, small, small), 0, 0.003)
assert abs(width0 / (8 * small / np.pi) - 1) < 0.01
top_flip, _, _ = peak_and_width(lambda x: infinite_profile(x, 0.0, 1e-3), 1, 0.02)
top_repeat, _, _ = peak_and_width(lambda x: infinite_profile(x, 1e-3, 0.0), 1, 0.02)
assert abs(top_flip - 1) < 5e-6 and top_repeat - 1 > 1e-4
to_alpha = 4 * np.pi / np.sqrt(3)
pair_bias = to_alpha * (2 * measured[1] - measured[2]) / 3 / small - 1
single_bias = to_alpha * (measured[1] - 1) / small - 1
assert abs(pair_bias) < 0.01 and abs(single_bias) > 0.03

# film-thick random stacks, then recovery of both probabilities by a fit
stacks = 4000
l_data = np.arange(0.03, 1.5, 0.02)
data, sem = simulated_stacks(l_data, alpha, tau, layers, ratio, stacks,
                             np.random.default_rng(12345))
scores = (data - finite_profile(l_data, alpha, tau, layers, ratio)) / sem
rms_score = np.sqrt(np.mean(scores**2))
assert rms_score < 1.35 and np.max(np.abs(scores)) < 4.8
fit = least_squares(lambda p: (finite_profile(l_data, p[0], p[1], layers, ratio) - data) / sem,
                    [0.01, 0.02], bounds=([1e-4, 1e-4], [0.5, 0.5]))
fit_error = np.sqrt(np.diag(np.linalg.inv(fit.jac.T @ fit.jac)))
assert np.all(np.abs(fit.x - [alpha, tau]) < 4 * fit_error)
assert np.all(fit_error < 0.005)

# ---------- worked example ----------
film = {l0: peak_and_width(lambda x: finite_profile(x, alpha, tau, layers, ratio), l0, 0.12)
        for l0 in (1, 2)}
bulk = peak_and_width(lambda x: infinite_profile(x, alpha, tau, ratio), 1, 0.12)
angle1 = 2 * np.pi / 3 * (1 + ratio)
law_shift = alpha / (2 * np.pi) * np.sin(angle1)
law_width = 3 / np.pi * (alpha * (1 + np.cos(angle1) / 3) + tau / 3)
alpha_pair = to_alpha * (2 * film[1][0] - film[2][0]) / 3
ordered_width = peak_and_width(lambda x: finite_profile(x, 1e-9, 1e-9, layers), 1.0, 0.015)[1]


def two_theta(l):
    return 2 * np.degrees(np.arcsin(q_total(l) * wavelength_nm / (4 * np.pi)))


# effects outside the model; the inputs here are rough sizes
tilt_deg, rms_motion_nm, f_absorptive, si_change, attenuation_nm = 0.5, 0.007, 3.0, 0.002, 1e4
tilt_l = q_par * np.radians(tilt_deg) * c_nm / (2 * np.pi)
thermal_loss = 1 - np.exp(-(q_total(1) * rms_motion_nm) ** 2)
relaxed = c40_cell_intensity(1, 1, 1, 1 / 6 + si_change, f_mo, f_si)
ideal = c40_cell_intensity(1, 1, 1, 1 / 6, f_mo, f_si)
slope = (np.log(layer_factor(1.01) ** 2) - np.log(layer_factor(0.99) ** 2)) / 0.02
slope_pull = slope * (film[1][1] / 2) ** 2 / 2

print(f"lattice a, c (rough inputs): {a_nm:.3f}, {c_nm:.3f} nm")
print(f"layer spacing d; at a repeat: {d_nm:.4f}, {repeat_spacing_nm:.4f} nm")
print(f"relative extra spacing delta/d: {ratio:.4f}")
print(f"alpha, tau (chosen): {alpha:.3f}, {tau:.3f}")
print(f"layers; film thickness: {layers}; {layers * d_nm:.1f} nm")
print(f"mean distance between repeats: {d_nm / alpha:.2f} nm")
print(f"mean distance between reversals: {d_nm / ((1 - alpha) * tau):.2f} nm")
print(f"X-ray wavelength (rough Cu K-alpha): {wavelength_nm:.3f} nm")
print(f"in-plane q of row 11l; total q at 111: {q_par:.2f}, {q_total(1):.2f} 1/nm")
print(f"f(Mo), f(Si), layer F at 111: {f_mo:.2f}, {f_si:.2f}, {F:.2f} electrons")
print("C40 weights l=0,1,2 from atoms:", np.round(cell_weights, 5))
print("areas at alpha=tau=0.001:", np.round(weak_areas, 5))
print(f"largest relative enumeration error: {enumeration_error:.1e}")
print(f"film peak l near 1: {film[1][0]:.5f}")
print(f"film peak l near 2: {film[2][0]:.5f}")
print(f"infinite-stack peak l near 1: {bulk[0]:.5f}")
print(f"first-order shift in l at 1: {law_shift:.5f}")
print(f"film shift at 1 in qz: {(film[1][0] - 1) * 2 * np.pi / c_nm:.4f} 1/nm")
print(f"ordered 111 two-theta: {two_theta(1):.3f} deg")
print(f"film shift at 1 in two-theta: {two_theta(film[1][0]) - two_theta(1):.4f} deg")
print(f"FWHM in l at 1, first order: {law_width:.5f}")
print(f"FWHM in l at 1, infinite stack: {bulk[1]:.5f}")
print(f"FWHM in l at 1, film: {film[1][1]:.5f}")
print(f"FWHM in l at 1, film without faults: {ordered_width:.5f}")
print(f"film peak height at 1: {film[1][2]:.3f} |F|^2 per layer")
print(f"ordered film height at 1: {layers * cell_weights[1]:.3f} |F|^2 per layer")
mid = finite_profile(1.5, alpha, tau, layers, ratio)[0]
print(f"film diffuse intensity at l=1.5: {mid:.5f} |F|^2 per layer")
print(f"weak-fault alpha bias, one peak: {100 * single_bias:.2f} %")
print(f"weak-fault alpha bias, peak pair: {100 * pair_bias:.2f} %")
print(f"alpha from film peak pair, first order: {alpha_pair:.5f}")
print(f"simulated stacks; profile points: {stacks}; {len(l_data)}")
print(f"rms, largest deviation: {rms_score:.2f}, {np.max(np.abs(scores)):.2f} standard errors")
print(f"fitted alpha: {fit.x[0]:.5f} +/- {fit_error[0]:.5f}")
print(f"fitted tau: {fit.x[1]:.5f} +/- {fit_error[1]:.5f}")
print(f"mosaic tilt {tilt_deg} deg (rough) smears l by: {tilt_l:.4f}")
print(f"thermal motion {rms_motion_nm} nm rms (rough), 111 loss: {100 * thermal_loss:.2f} %")
print(f"absorptive f'' {f_absorptive} e (rough) adds to |F|^2: {100 * (f_absorptive / F)**2:.2f} %")
print(f"Si coordinate change {si_change} (rough), 111 change: {100 * (relaxed / ideal - 1):.3f} %")
print(f"attenuation length {attenuation_nm / 1000:.0f} um (rough), loss over two thicknesses (reflected path via the deepest layer is far longer): "
      f"{100 * (1 - np.exp(-2 * layers * d_nm / attenuation_nm)):.2f} %")
print(f"form-factor slope moves peak 1 in l by: {slope_pull:.6f}")
print("every check passed")
```

Running it gives:

```
lattice a, c (rough inputs): 0.460, 0.654 nm
layer spacing d; at a repeat: 0.2180, 0.2260 nm
relative extra spacing delta/d: 0.0367
alpha, tau (chosen): 0.030, 0.050
layers; film thickness: 180; 39.2 nm
mean distance between repeats: 7.27 nm
mean distance between reversals: 4.49 nm
X-ray wavelength (rough Cu K-alpha): 0.154 nm
in-plane q of row 11l; total q at 111: 27.32, 28.96 1/nm
f(Mo), f(Si), layer F at 111: 30.86, 9.14, 49.14 electrons
C40 weights l=0,1,2 from atoms: [0.11111 0.44444 0.44444]
areas at alpha=tau=0.001: [0.11133 0.44434 0.44434]
largest relative enumeration error: 8.9e-16
film peak l near 1: 1.00446
film peak l near 2: 1.99511
infinite-stack peak l near 1: 1.00444
first-order shift in l at 1: 0.00394
film shift at 1 in qz: 0.0429 1/nm
ordered 111 two-theta: 41.572 deg
film shift at 1 in two-theta: 0.0214 deg
FWHM in l at 1, first order: 0.03917
FWHM in l at 1, infinite stack: 0.04085
FWHM in l at 1, film: 0.04735
FWHM in l at 1, film without faults: 0.01477
film peak height at 1: 18.050 |F|^2 per layer
ordered film height at 1: 80.000 |F|^2 per layer
film diffuse intensity at l=1.5: 0.10823 |F|^2 per layer
weak-fault alpha bias, one peak: -4.69 %
weak-fault alpha bias, peak pair: -0.56 %
alpha from film peak pair, first order: 0.03341
simulated stacks; profile points: 4000; 74
rms, largest deviation: 1.02, 2.42 standard errors
fitted alpha: 0.03132 +/- 0.00035
fitted tau: 0.04767 +/- 0.00062
mosaic tilt 0.5 deg (rough) smears l by: 0.0248
thermal motion 0.007 nm rms (rough), 111 loss: 4.03 %
absorptive f'' 3.0 e (rough) adds to |F|^2: 0.37 %
Si coordinate change 0.002 (rough), 111 change: -0.026 %
attenuation length 10 um (rough), loss over two thicknesses (reflected path via the deepest layer is far longer): 0.78 %
form-factor slope moves peak 1 in l by: -0.000018
every check passed
```
